**Valence splitting and spin-layer locking at K in a 2H bilayer**

The program tests the splitting $\Delta=2\sqrt{\lambda^2+t^2}$ and the spin-resolved layer polarisation $P=\lambda/\sqrt{\lambda^2+t^2}$. Here $2\lambda$ is the spin splitting of an uncoupled layer and $t$ is the interlayer hopping between valence states. A 44-state $p$–$d$ tight-binding Hamiltonian with full metal $\mathbf L\cdot\mathbf S$ coupling is diagonalised without inserting the two-state model. For four spin-orbit strengths, the program asserts that the splitting agrees with the law within 1% and the polarisation within 0.01. It also asserts the closed forms for the chalcogen weight, $\lambda$ and $t$, the opposite metal contributions to the layers' orbital moments, the double degeneracy, the reversal at $-K$ and the response to a small layer bias. Without spin-orbit coupling, the conduction splitting for 2H stacking and the valence splitting for metal-over-metal stacking vanish within numerical precision. In the main example the full model gives a splitting of 158.07 meV and a polarisation of 0.9263, against 158.27 meV and 0.9275 from the two-state law. The parameters are round model values and do not describe a particular compound. "Valence" and "conduction" refer only to the order of the levels at K. With these parameters the bands overlap across the zone, so the model is a metal, and the valence level at K lies below the Fermi level.

## Program and output

```python
"""K-valley valence splitting of a 2H bilayer.

Result under test: splitting = 2*sqrt(lam**2 + t**2), and the spin-resolved
layer polarisation has magnitude P = lam/sqrt(lam**2 + t**2).
lam: half the spin splitting of an uncoupled layer; t: interlayer hopping.
The test diagonalises a p-d tight-binding bilayer with full L.S coupling.
Per layer: five metal d, three upper p and three lower p orbitals.
Energies are in eV and lengths in angstrom.
"""
import numpy as np

a, half_height, gap_height = 3.2, 1.6, 3.0
energy_d, energy_p = 0.0, -4.0
pd_sigma, pd_pi = -2.5, 1.5
pp_sigma, pp_pi = 1.2, -0.3
xi_example = 0.08
bond_plane = a / np.sqrt(3)
angles = np.deg2rad([-90.0, 30.0, 150.0])
deltas = bond_plane * np.column_stack((np.cos(angles), np.sin(angles)))
K = np.array([4 * np.pi / (3 * a), 0.0])

# Real d functions r.Q.r in the order z2, xz, yz, xy, x2-y2
r3 = np.sqrt(3) / 2
Q = np.zeros((5, 3, 3))
Q[0] = np.diag([-0.5, -0.5, 1.0])
Q[1, 0, 2] = Q[1, 2, 0] = r3
Q[2, 1, 2] = Q[2, 2, 1] = r3
Q[3, 0, 1] = Q[3, 1, 0] = r3
Q[4] = np.diag([r3, -r3, 0.0])

# Angular momentum of vectors, then of the quadratic d functions
vector_L = np.zeros((3, 3, 3), complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    vector_L[i, j, k] = -1j
    vector_L[i, k, j] = 1j
L = np.zeros((3, 5, 5), complex)
for axis in range(3):
    for j in range(5):
        turned = vector_L[axis] @ Q[j] - Q[j] @ vector_L[axis]
        for i in range(5):
            L[axis, i, j] = np.trace(Q[i] @ turned) / 1.5
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
assert np.allclose(sum(x @ x for x in L), 6 * np.eye(5))

pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], complex)
layer = np.diag([1.0] * 11 + [-1.0] * 11)
layer_op = np.kron(layer, np.eye(2))
layer_spin_op = np.kron(layer, pauli[2])


def pd_hopping(direction):
    block = np.zeros((3, 5))
    for j in range(5):
        radial = direction @ Q[j] @ direction
        tangent = 2 / np.sqrt(3) * (Q[j] @ direction - radial * direction)
        block[:, j] = pd_sigma * radial * direction + pd_pi * tangent
    return block


def orbital_hamiltonian(valley=1, coupling=1.0, metal_on_metal=False):
    wavevector = valley * K
    H = np.diag(([energy_d] * 5 + [energy_p] * 6) * 2).astype(complex)
    for number, orientation in enumerate((1, -1)):
        start = 11 * number
        for offset, height in ((5, half_height), (8, -half_height)):
            block = np.zeros((3, 5), complex)
            for delta in deltas:
                plane = orientation * delta
                bond = np.append(plane, height)
                phase = np.exp(-1j * wavevector @ plane)
                block += phase * pd_hopping(bond / np.linalg.norm(bond))
            p = slice(start + offset, start + offset + 3)
            d = slice(start, start + 5)
            H[p, d] = block
            H[d, p] = block.conj().T
    block = np.zeros((3, 3), complex)
    for delta in deltas:
        plane = delta if metal_on_metal else -delta
        bond = np.append(plane, gap_height)
        n = bond / np.linalg.norm(bond)
        projector = np.outer(n, n)
        hop = pp_sigma * projector + pp_pi * (np.eye(3) - projector)
        block += np.exp(-1j * wavevector @ plane) * hop
    H[19:22, 5:8] = coupling * block
    H[5:8, 19:22] = coupling * block.conj().T
    return H


def solve(xi, valley=1, coupling=1.0, bias=0.0):
    H = np.kron(orbital_hamiltonian(valley, coupling), np.eye(2))
    for start in (0, 11):
        for axis in range(3):
            big_L = np.zeros((22, 22), complex)
            big_L[start:start + 5, start:start + 5] = L[axis]
            H += xi * np.kron(big_L, pauli[axis] / 2)
    return np.linalg.eigh(H + bias / 2 * layer_op)


def valence_data(solution):
    """The 24 p-like states lie below the four valence states."""
    E, V = solution
    upper = V[:, 26:28]
    split = E[26:28].mean() - E[24:26].mean()
    locked = np.trace(upper.conj().T @ layer_spin_op @ upper).real / 2
    net = np.trace(upper.conj().T @ layer_op @ upper).real / 2
    return split, locked, net


# Closed forms for the monolayer valence state
theta = np.arctan2(bond_plane, half_height)
sin, cos = np.sin(theta), np.cos(theta)
W = 3 * np.sqrt(2) * (np.sqrt(3) / 4 * sin**3 * pd_sigma
                      + sin * (1 + cos**2) / 2 * pd_pi)
E_v = (energy_d + energy_p) / 2 + np.hypot((energy_d - energy_p) / 2, W)
w = W**2 / (W**2 + (E_v - energy_p)**2)
sin2_beta = bond_plane**2 / (bond_plane**2 + gap_height**2)
t_closed = 0.75 * w * sin2_beta * abs(pp_sigma - pp_pi)
lam_closed = xi_example * (1 - w)

# Isolated layers: energy, composition and opposite metal orbital moments
H_free = orbital_hamiltonian(coupling=0.0)
moments = []
for start in (0, 11):
    E, V = np.linalg.eigh(H_free[start:start + 11, start:start + 11])
    state = V[:, 6]
    assert abs(E[6] - E_v) < 1e-9
    assert abs(np.sum(abs(state[5:])**2) - w) < 1e-9
    moments.append((state[:5].conj() @ L[2] @ state[:5]).real)
    monolayer_gap = E[7] - E[6]
assert abs(moments[0] - 2 * (1 - w)) < 1e-9
assert abs(moments[1] + 2 * (1 - w)) < 1e-9

# Hopping without spin-orbit coupling, and the symmetry-forbidden cases
E_orb = np.linalg.eigvalsh(orbital_hamiltonian())
t = (E_orb[13] - E_orb[12]) / 2
conduction_split = E_orb[15] - E_orb[14]
E_mm = np.linalg.eigvalsh(orbital_hamiltonian(metal_on_metal=True))
metal_metal_split = E_mm[13] - E_mm[12]
assert abs(t / t_closed - 1) < 0.05      # higher orders in interlayer hopping
assert abs(conduction_split) < 1e-9
assert abs(metal_metal_split) < 1e-9

# Competition over a range of spin-orbit strengths
rows = []
for xi in (0.02, 0.04, 0.08, 0.16):
    free_split, free_locked, free_net = valence_data(solve(xi, coupling=0.0))
    lam = free_split / 2
    assert free_locked > 0.99 and abs(free_net) < 1e-8
    split, locked, net = valence_data(solve(xi))
    root = np.hypot(lam, t)
    # Remote bands cause small corrections to the two-state law
    assert abs(split / (2 * root) - 1) < 0.01
    assert abs(locked - lam / root) < 0.01
    assert abs(net) < 1e-8
    rows.append((xi, lam, split, 2 * root, locked, lam / root))
xi, lam, split, split_law, P_full, P_law = rows[2]
assert xi == xi_example
assert abs(lam / lam_closed - 1) < 0.04  # second-order spin flips
split_closed = 2 * np.hypot(lam_closed, t_closed)
P_closed = lam_closed / np.hypot(lam_closed, t_closed)
assert abs(split_closed / split - 1) < 0.04

# Degeneracy, valley reversal and energetic response to layer bias
solution = solve(xi_example)
assert np.ptp(solution[0][26:28]) < 1e-9
assert np.ptp(solution[0][24:26]) < 1e-9
other_split, other_locked, _ = valence_data(solve(xi_example, valley=-1))
assert abs(other_split - split) < 1e-9
assert abs(other_locked + P_full) < 1e-8
bias = 0.002
E_bias = solve(xi_example, bias=bias)[0]
bias_split = E_bias[27] - E_bias[26]
assert abs(bias_split / bias - P_law) < 0.01

print(f"Lattice constant: {a:.1f} angstrom")
print(f"Metal-chalcogen height: {half_height:.1f} angstrom")
print(f"Interlayer chalcogen height: {gap_height:.1f} angstrom")
print(f"Orbital energies d, p: {energy_d:.1f}, {energy_p:.1f} eV")
print(f"V_pd sigma, pi: {pd_sigma:.1f}, {pd_pi:.1f} eV")
print(f"V_pp sigma, pi: {pp_sigma:.1f}, {pp_pi:.1f} eV")
print(f"Metal spin-orbit xi: {xi_example:.3f} eV")
print(f"Bond angle theta: {np.degrees(theta):.2f} degrees")
print(f"sin^2(beta): {sin2_beta:.4f} (dimensionless)")
print(f"Valence p-d coupling W: {W:.4f} eV")
print(f"Monolayer valence energy without SOC: {E_v:.4f} eV")
print(f"Monolayer gap at K without SOC: {monolayer_gap:.4f} eV")
print(f"Chalcogen weight w: {w:.5f} (dimensionless)")
print(f"Metal part of orbital moments, lower/upper layer: "
      f"{moments[0]:.4f}, {moments[1]:.4f} hbar")
print(f"lambda, closed form: {1000 * lam_closed:.2f} meV")
print(f"lambda, uncoupled full model: {1000 * lam:.2f} meV")
print(f"t, closed form: {1000 * t_closed:.2f} meV")
print(f"t, full model without SOC: {1000 * t:.2f} meV")
print(f"Splitting, all closed forms: {1000 * split_closed:.2f} meV")
print(f"Splitting, two-state law: {1000 * split_law:.2f} meV")
print(f"Splitting, full model: {1000 * split:.2f} meV")
print(f"Simple sum 2 lambda + 2 t: {2000 * (lam + t):.2f} meV")
print(f"P, all closed forms: {P_closed:.4f} (dimensionless)")
print(f"P, two-state law: {P_law:.4f} (dimensionless)")
print(f"P, full model: {P_full:.4f} (dimensionless)")
print(f"Home-layer probability, law: {(1 + P_law) / 2:.4f} (dimensionless)")
print(f"Spin-layer correlation at -K: {other_locked:.4f} (dimensionless)")
print(f"Layer bias U: {1000 * bias:.2f} meV")
print(f"Upper-doublet splitting under bias: {1000 * bias_split:.3f} meV")
print(f"Conduction splitting without SOC: "
      f"{1000 * abs(conduction_split):.6f} meV")
print(f"Metal-over-metal valence splitting without SOC: "
      f"{1000 * abs(metal_metal_split):.6f} meV")
print("Scan: xi, lambda, full splitting, law splitting in meV; full P, law P")
for xi, lam_i, full_i, law_i, pol_i, pol_law_i in rows:
    print(f"{1000 * xi:.0f}, {1000 * lam_i:.2f}, {1000 * full_i:.2f}, "
          f"{1000 * law_i:.2f}; {pol_i:.4f}, {pol_law_i:.4f}")
print("OK")
```

It prints:

```
Lattice constant: 3.2 angstrom
Metal-chalcogen height: 1.6 angstrom
Interlayer chalcogen height: 3.0 angstrom
Orbital energies d, p: 0.0, -4.0 eV
V_pd sigma, pi: -2.5, 1.5 eV
V_pp sigma, pi: 1.2, -0.3 eV
Metal spin-orbit xi: 0.080 eV
Bond angle theta: 49.11 degrees
sin^2(beta): 0.2750 (dimensionless)
Valence p-d coupling W: 1.4523 eV
Monolayer valence energy without SOC: 0.4717 eV
Monolayer gap at K without SOC: 1.4171 eV
Chalcogen weight w: 0.09542 (dimensionless)
Metal part of orbital moments, lower/upper layer: 1.8092, -1.8092 hbar
lambda, closed form: 72.37 meV
lambda, uncoupled full model: 73.40 meV
t, closed form: 29.52 meV
t, full model without SOC: 29.58 meV
Splitting, all closed forms: 156.31 meV
Splitting, two-state law: 158.27 meV
Splitting, full model: 158.07 meV
Simple sum 2 lambda + 2 t: 205.95 meV
P, all closed forms: 0.9259 (dimensionless)
P, two-state law: 0.9275 (dimensionless)
P, full model: 0.9263 (dimensionless)
Home-layer probability, law: 0.9638 (dimensionless)
Spin-layer correlation at -K: -0.9263 (dimensionless)
Layer bias U: 2.00 meV
Upper-doublet splitting under bias: 1.852 meV
Conduction splitting without SOC: 0.000000 meV
Metal-over-metal valence splitting without SOC: 0.000000 meV
Scan: xi, lambda, full splitting, law splitting in meV; full P, law P
20, 18.16, 69.39, 69.41; 0.5221, 0.5232
40, 36.45, 93.81, 93.88; 0.7752, 0.7765
80, 73.40, 158.07, 158.27; 0.9263, 0.9275
160, 148.60, 302.56, 303.02; 0.9796, 0.9808
OK
```
